# Why lanthanide metals change stacking as the d-band filling falls: a program that tests the result

```python
"""Canonical d-band energies and the stacking of trivalent lanthanide metals.

Result under test: hcp gives way to dhcp as the d filling N_d rises, and
N_d falls along a model path on which the ion core shrinks faster than the
atomic sphere. The fall rests on an assumption: the d centre times w^2 is
held fixed. With the centre fixed in hartree, N_d rises along the same path.
S: canonical d matrix, sphere radius w = 1, eigenvalues dimensionless.
Stackings are sequences of steps +1/-1 between layer positions A, B, C.
x = core radius / sphere radius. Model energies times w^2 are in Ha bohr^2.
Spin-orbit coupling, hybridization and structure-dependent sp energy omitted.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erfc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
D_NN = (4 * np.pi * np.sqrt(2) / 3) ** (1 / 3)   # neighbour distance / w
H_LAYER = np.sqrt(2 / 3) * D_NN                  # layer spacing / w
A_PAR = D_NN * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
B_PAR = 2 * np.pi * np.linalg.inv(A_PAR).T
SHIFT = A_PAR.sum(axis=0) / 3
STACKS = {"fcc": (1,), "hcp": (1, -1), "dhcp": (1, 1, -1, -1),
          "Sm-type": (1, 1, -1)}
SMEAR = 0.2

# Orthonormal traceless symmetric tensors: the five real d harmonics.
Q = np.zeros((5, 3, 3))
Q[0] = np.diag([-1, -1, 2]) / np.sqrt(6)
Q[1] = np.diag([1, -1, 0]) / np.sqrt(2)
for q_index, (p, q) in enumerate([(0, 1), (0, 2), (1, 2)], start=2):
    Q[q_index, p, q] = Q[q_index, q, p] = 1 / np.sqrt(2)


def canonical(vectors):
    """Two-centre d matrices for an array of displacement vectors."""
    r = np.linalg.norm(vectors, axis=1)
    n = vectors / r[:, None]
    qn = np.einsum("aij,vj->vai", Q, n)
    s = np.sqrt(1.5) * np.einsum("vai,vi->va", qn, n)
    sigma = s[:, :, None] * s[:, None, :]
    pi = 2 * np.einsum("vai,vbi->vab", qn, qn) - 4 * sigma / 3
    delta = np.eye(5) - sigma - pi
    return (-60 * sigma + 40 * pi - 10 * delta) / r[:, None, None] ** 5


def plane_lattice():
    grid = np.arange(-11, 12)
    i, j = np.meshgrid(grid, grid, indexing="ij")
    return np.column_stack([i.ravel(), j.ravel()]) @ A_PAR


def layer_sums(k_par, cutoff):
    """Bloch sums in one layer, by layer distance m and lateral offset."""
    m_max = int(cutoff * D_NN / H_LAYER)
    sums = {}
    for m in range(-m_max, m_max + 1):
        for offset in range(3):
            plane = plane_lattice() + offset * SHIFT
            v = np.column_stack([plane, np.full(len(plane), m * H_LAYER)])
            r = np.linalg.norm(v, axis=1)
            v = v[(r > 1e-8) & (r < cutoff * D_NN)]
            if len(v):
                phase = np.exp(1j * k_par @ v[:, :2].T)
                block = phase @ canonical(v).reshape(-1, 25)
                sums[m, offset] = block.reshape(-1, 5, 5)
    return sums


def bands(steps, sums, kz_values):
    """Eigenvalues with axes (kz, in-plane k, band)."""
    n = len(steps)
    prefix = np.concatenate([[0], np.cumsum(steps)])
    nk = next(iter(sums.values())).shape[0]
    result = []
    for kz in kz_values:
        matrix = np.zeros((nk, 5 * n, 5 * n), complex)
        for i in range(n):
            for (m, offset), block in sums.items():
                cell, j = divmod(i + m, n)
                position = cell * prefix[n] + prefix[j]
                if (position - prefix[i]) % 3 == offset:
                    matrix[:, 5*i:5*i+5, 5*j:5*j+5] += (
                        np.exp(1j * kz * m * H_LAYER) * block)
        result.append(np.linalg.eigvalsh(matrix))
    return np.array(result)


def reduced_mesh(n):
    """In-plane mesh reduced by sixfold rotation and a mirror."""
    counts = {}
    for i in range(n):
        for j in range(n):
            point, orbit = (i, j), []
            for _ in range(6):
                point = ((point[0] - point[1]) % n, point[0])
                orbit += [point, (point[1], point[0])]
            key = min(orbit)
            counts[key] = counts.get(key, 0) + 1
    return np.array(list(counts)) @ B_PAR / n, np.array(list(counts.values()))


def spectra(n_par, n_layers, cutoff):
    k_par, count = reduced_mesh(n_par)
    sums = layer_sums(k_par, cutoff)
    output = {}
    for name, steps in STACKS.items():
        kz = (np.arange(n_layers // len(steps)) + 0.5)
        kz = kz * 2 * np.pi / (n_layers * H_LAYER)
        e = bands(steps, sums, kz)
        weight = 2 * count[None, :, None] / (n_par**2 * n_layers)
        output[name] = (e.ravel(), np.broadcast_to(weight, e.shape).ravel())
    return output


def filling_curves(e, weight):
    """Splines of band energy and Fermi level against electron number."""
    index = ((e - e.min()) / 0.002).astype(int)
    w_bin = np.bincount(index, weights=weight)
    we_bin = np.bincount(index, weights=weight * e)
    keep = w_bin > 0
    w_bin, we_bin = w_bin[keep], we_bin[keep]
    centre = we_bin / w_bin
    levels = np.linspace(e.min(), e.max(), 501)
    number, energy = [], []
    for level in levels:
        z = (centre - level) / SMEAR
        f = 0.5 * erfc(z)
        number.append(f @ w_bin)
        # Mean of energy and free energy removes the leading smearing error.
        energy.append(f @ we_bin
                      - SMEAR / (4 * np.sqrt(np.pi)) * np.exp(-z*z) @ w_bin)
    number, energy = np.array(number), np.array(energy)
    ok = (number > 0.03) & (number < 9.97)
    return (CubicSpline(number[ok], energy[ok]),
            CubicSpline(number[ok], levels[ok]))


# Test the two-centre matrix by projecting a displaced d multipole field.
z_nodes, z_weights = np.polynomial.legendre.leggauss(28)
phi = 2 * np.pi * np.arange(56) / 56
zz, pp = np.meshgrid(z_nodes, phi, indexing="ij")
rho = np.sqrt(1 - zz**2)
sphere = np.column_stack([(rho*np.cos(pp)).ravel(),
                          (rho*np.sin(pp)).ravel(), zz.ravel()])
sphere_weight = np.repeat(z_weights, 56) * 2 * np.pi / 56
test_vector = np.array([0.7, -1.1, 1.3])
small_radius = 0.3
field_point = test_vector + small_radius * sphere
field_r = np.linalg.norm(field_point, axis=1)
y_norm = np.sqrt(15 / (8 * np.pi))
y_local = y_norm * np.einsum("vi,aij,vj->va", sphere, Q, sphere)
field = y_norm * np.einsum("vi,aij,vj->va", field_point, Q, field_point)
field /= field_r[:, None] ** 5
projected = -10 * (y_local * sphere_weight[:, None]).T @ field
projected /= small_radius**2
matrix_error = np.max(abs(projected - canonical(test_vector[None])[0]))
assert matrix_error < 1e-8

# Test the layer construction against a lattice sum in cubic axes.
k_test = np.array([0.31, 0.52, 0.43])
sums_test = layer_sums(k_test[None, :2], 7.01)
fcc_layer = bands((1,), sums_test, [k_test[2]])[0, 0]
integers = np.arange(-10, 11)
cubic = np.array(np.meshgrid(integers, integers, integers)).reshape(3, -1).T
cubic = cubic[(cubic.sum(axis=1) % 2 == 0)] * D_NN / np.sqrt(2)
cubic_r = np.linalg.norm(cubic, axis=1)
cubic = cubic[(cubic_r > 1e-8) & (cubic_r < 7.01 * D_NN)]
axes = np.array([np.array([-1, 1, 0]) / np.sqrt(2),
                 np.array([-1, -1, 2]) / np.sqrt(6),
                 np.array([1, 1, 1]) / np.sqrt(3)])
cubic_matrix = np.einsum("v,vab->ab", np.exp(1j * cubic @ (k_test @ axes)),
                         canonical(cubic))
assert np.allclose(fcc_layer, np.linalg.eigvalsh(cubic_matrix), atol=1e-8)
folded_kz = k_test[2] + 2 * np.pi * np.arange(3) / (3 * H_LAYER)
one_layer = np.sort(bands((1,), sums_test, folded_kz).ravel())
three_layers = bands((1, 1, 1), sums_test, [k_test[2]])[0, 0]
assert np.allclose(one_layer, three_layers, atol=1e-8)

fine = spectra(72, 72, 7.01)
coarse = spectra(48, 36, 5.01)

# Test the dhcp second moment with explicit ABCB atomic positions.
letters, inverse_tenth = "ABCB", 0.0
for i in range(4):
    for m in range(-8, 9):
        lateral = "ABC".index(letters[(i+m) % 4]) - "ABC".index(letters[i])
        plane = plane_lattice() + lateral * SHIFT
        r = np.sqrt((plane**2).sum(axis=1) + (m * H_LAYER)**2)
        r = r[(r > 1e-8) & (r < 7.01 * D_NN)]
        inverse_tenth += np.sum(r**-10.0) / 4
real_moment = (60**2 + 2*40**2 + 2*10**2) * inverse_tenth / 5
e_dhcp, w_dhcp = fine["dhcp"]
band_moment = np.sum(w_dhcp * e_dhcp**2) / 10
assert abs(band_moment / real_moment - 1) < 1e-8

curves = {name: filling_curves(*data) for name, data in fine.items()}
coarse_curves = {name: filling_curves(*data) for name, data in coarse.items()}


def energy_difference(first, second, filling, source=curves):
    return source[first][0](filling) - source[second][0](filling)


fillings = np.linspace(1.0, 2.8, 181)
mesh_change = max(np.max(abs(
    energy_difference(name, "fcc", fillings)
    - energy_difference(name, "fcc", fillings, coarse_curves)))
    for name in STACKS if name != "fcc")
assert mesh_change < 0.01

# Test smeared band sums against filling the sorted levels one by one.
direct = {}
for name in ("hcp", "dhcp"):
    e, weight = fine[name]
    order = np.argsort(e)
    direct[name] = np.interp(2.0, np.cumsum(weight[order]),
                             np.cumsum((weight * e)[order]))
direct_difference = direct["hcp"] - direct["dhcp"]
smeared_difference = float(energy_difference("hcp", "dhcp", 2.0))
assert abs(direct_difference - smeared_difference) < 0.01

# Find where hcp gives way to dhcp with rising filling.
gap = energy_difference("hcp", "dhcp", fillings)
crossings = []
for i in range(len(fillings) - 1):
    if gap[i] < 0 <= gap[i+1]:
        root = brentq(lambda n: float(energy_difference("hcp", "dhcp", n)),
                      fillings[i], fillings[i+1])
        if (energy_difference("hcp", "dhcp", root - 0.1) < 0
                < energy_difference("hcp", "dhcp", root + 0.1)):
            crossings.append(root)
assert crossings, "no hcp to dhcp crossing with rising d filling"
n_cross = crossings[0]
slope = float(curves["hcp"][0](n_cross, 1) - curves["dhcp"][0](n_cross, 1))
level_gap = float(curves["hcp"][1](n_cross) - curves["dhcp"][1](n_cross))
# The two sides differ by a smearing term of order SMEAR squared.
assert abs(slope - level_gap) < 0.05

wide = np.linspace(1, 9, 321)
chord = (2 * energy_difference("dhcp", "fcc", wide)
         + energy_difference("hcp", "fcc", wide)) / 3
departure = energy_difference("Sm-type", "fcc", wide) - chord
departure_rms = np.sqrt(np.mean(departure**2))
stacking_rms = np.sqrt(np.mean(energy_difference("hcp", "fcc", wide)**2))
assert departure_rms < 0.5 * stacking_rms


def sp_bottom(x):
    """Lowest s energy times w^2 outside an impenetrable core."""
    def condition(y):
        return np.sin((1-x)*y) - y*np.cos((1-x)*y)
    y = brentq(condition, 1e-3, np.pi / (2 * (1-x)))
    return y*y / 2


def radial_bottom(x, n=1500):
    """Same energy by finite differences of the radial equation."""
    step = (1-x) / n
    diagonal = np.full(n, 2 / step**2)
    diagonal[-1] = 2 * (1-step) / step**2
    off = np.full(n-1, -1 / step**2)
    off[-1] *= np.sqrt(2)
    value = eigh_tridiagonal(diagonal, off, select="i", select_range=(0, 0),
                             eigvals_only=True)[0]
    return value / 2


for x in (0.44, 0.47, 0.50):
    assert abs(sp_bottom(x) / radial_bottom(x) - 1) < 1e-5

CORE_START, CORE_END = 1.90, 1.65
SPHERE_START, SPHERE_END = 3.90, 3.60
D_SCALE = 0.18
x_start, x_end = CORE_START / SPHERE_START, CORE_END / SPHERE_END
x_mid = (CORE_START + CORE_END) / (SPHERE_START + SPHERE_END)


def d_scale(x):
    return D_SCALE * (x / x_mid)**3


def sp_fermi(number, x):
    return sp_bottom(x) + 0.5 * (9 * np.pi * number / 4)**(2/3)


d_centre = (sp_fermi(3-n_cross, x_mid)
            - d_scale(x_mid) * float(curves["fcc"][1](n_cross)))


def d_filling(x_sp, x_d):
    """Common Fermi level of three electrons; the two causes can be split."""
    def mismatch(n):
        return (d_centre + d_scale(x_d) * float(curves["fcc"][1](n))
                - sp_fermi(3-n, x_sp))
    return brentq(mismatch, 0.05, 2.999)


path = []
for t in np.linspace(0, 1, 5):
    core = CORE_START + t * (CORE_END - CORE_START)
    sphere_radius = SPHERE_START + t * (SPHERE_END - SPHERE_START)
    x = core / sphere_radius
    n_d = d_filling(x, x)
    unit = 1000 * d_scale(x) / sphere_radius**2
    relative = {name: unit * float(energy_difference(name, "dhcp", n_d))
                for name in STACKS}
    path.append((core, sphere_radius, n_d, relative))
path_fillings = np.array([row[2] for row in path])
assert np.all(np.diff(path_fillings) < 0)
assert path[1][3]["hcp"] > 0 > path[3][3]["hcp"]
only_sp = d_filling(x_end, x_start)
only_width = d_filling(x_start, x_end)
assert only_sp < path_fillings[0] and only_width < path_fillings[0]
SPHERE_PRESSED = 3.40
x_pressed = CORE_END / SPHERE_PRESSED
pressed_filling = d_filling(x_pressed, x_pressed)
assert pressed_filling > path_fillings[-1]

print(f"Neighbour distance / sphere radius: {D_NN:.4f}")
print(f"Two-centre matrix, largest projection error: {matrix_error:.1e}")
print(f"fcc canonical band, lowest sampled level: {fine['fcc'][0].min():.3f}")
print(f"fcc canonical band, highest sampled level: {fine['fcc'][0].max():.3f}")
print(f"dhcp second moment per orbital, bands: {band_moment:.4f}")
print(f"dhcp second moment per orbital, real space: {real_moment:.4f}")
print(f"Largest mesh-and-cutoff change of differences: {mesh_change:.5f}")
print(f"hcp-dhcp at N_d=2, smeared / sorted filling: "
      f"{smeared_difference:.5f} / {direct_difference:.5f}")
print("Canonical energies per atom relative to fcc (dimensionless):")
for n in np.arange(1.0, 2.81, 0.2):
    values = [float(energy_difference(s, "fcc", n))
              for s in ("hcp", "Sm-type", "dhcp")]
    print(f"  N_d={n:.1f}: hcp {values[0]:+.5f}, Sm-type {values[1]:+.5f}, "
          f"dhcp {values[2]:+.5f}")
names = list(STACKS)
lowest = np.argmin([curves[s][0](fillings) for s in names], axis=0)
starts = np.r_[0, np.flatnonzero(np.diff(lowest)) + 1]
ends = np.r_[starts[1:] - 1, len(fillings) - 1]
print(f"Lowest of the four stackings, N_d 1.0 to 2.8 ({len(starts)} windows, "
      "at most 10 shown):")
for first, last in list(zip(starts, ends))[:10]:
    print(f"  N_d {fillings[first]:.2f} to {fillings[last]:.2f}: "
          f"{names[lowest[first]]}")
print(f"hcp-dhcp crossing: N_d = {n_cross:.4f}")
for name in ("Sm-type", "fcc"):
    print(f"  {name} minus dhcp there: "
          f"{float(energy_difference(name, 'dhcp', n_cross)):+.5f}")
print(f"Slope of hcp-dhcp / Fermi-level gap there: "
      f"{slope:.4f} / {level_gap:.4f}")
print(f"Rms Sm departure from chord / rms hcp-fcc, N_d 1 to 9: "
      f"{departure_rms:.5f} / {stacking_rms:.5f}")
print(f"Model d scale times w^2 at mid path: {D_SCALE:.2f} Ha bohr^2")
print(f"Model d centre times w^2: {d_centre:.4f} Ha bohr^2")
print(f"sp bottom times w^2, start / end: {sp_bottom(x_start):.4f} / "
      f"{sp_bottom(x_end):.4f} Ha bohr^2")
print(f"d scale times w^2, start / end: {d_scale(x_start):.4f} / "
      f"{d_scale(x_end):.4f} Ha bohr^2")
print("Model path; energies per atom at equal N_d relative to dhcp in mHa:")
for core, radius, n_d, relative in path:
    print(f"  r_c={core:.4f} bohr, w={radius:.3f} bohr, "
          f"r_c/w={core/radius:.4f}, N_d={n_d:.4f}")
    print(f"    hcp {relative['hcp']:+.4f}, Sm-type "
          f"{relative['Sm-type']:+.4f}, fcc {relative['fcc']:+.4f}; "
          f"lowest {min(relative, key=relative.get)}")
print(f"Final N_d if only sp bottom changes: {only_sp:.4f}")
print(f"Final N_d if only d width changes: {only_width:.4f}")
print(f"Compressed end point, w={SPHERE_PRESSED:.2f} bohr: "
      f"N_d={pressed_filling:.4f}")
start_gap_mev = path[0][3]["hcp"] * HARTREE_EV
print(f"Start-point hcp minus dhcp: {start_gap_mev:+.3f} meV per atom")
print("ALL CHECKS PASSED")
```

It prints:

```
Neighbour distance / sphere radius: 1.8094
Two-centre matrix, largest projection error: 8.4e-14
fcc canonical band, lowest sampled level: -16.392
fcc canonical band, highest sampled level: 10.941
dhcp second moment per orbital, bands: 45.8243
dhcp second moment per orbital, real space: 45.8243
Largest mesh-and-cutoff change of differences: 0.00260
hcp-dhcp at N_d=2, smeared / sorted filling: 0.06070 / 0.06061
Canonical energies per atom relative to fcc (dimensionless):
  N_d=1.0: hcp -0.22173, Sm-type -0.11939, dhcp -0.10423
  N_d=1.2: hcp -0.24390, Sm-type -0.15048, dhcp -0.12838
  N_d=1.4: hcp -0.21795, Sm-type -0.16374, dhcp -0.12447
  N_d=1.6: hcp -0.16266, Sm-type -0.15706, dhcp -0.10737
  N_d=1.8: hcp -0.09002, Sm-type -0.12349, dhcp -0.09030
  N_d=2.0: hcp -0.01100, Sm-type -0.06705, dhcp -0.07171
  N_d=2.2: hcp +0.06223, Sm-type -0.01268, dhcp -0.05064
  N_d=2.4: hcp +0.11029, Sm-type +0.02983, dhcp -0.02973
  N_d=2.6: hcp +0.13535, Sm-type +0.06326, dhcp +0.00504
  N_d=2.8: hcp +0.15600, Sm-type +0.09833, dhcp +0.06807
Lowest of the four stackings, N_d 1.0 to 2.8 (4 windows, at most 10 shown):
  N_d 1.00 to 1.62: hcp
  N_d 1.63 to 1.97: Sm-type
  N_d 1.98 to 2.57: dhcp
  N_d 2.58 to 2.80: fcc
hcp-dhcp crossing: N_d = 1.7991
  Sm-type minus dhcp there: -0.03334
  fcc minus dhcp there: +0.09038
Slope of hcp-dhcp / Fermi-level gap there: 0.3129 / 0.3063
Rms Sm departure from chord / rms hcp-fcc, N_d 1 to 9: 0.01602 / 0.15948
Model d scale times w^2 at mid path: 0.18 Ha bohr^2
Model d centre times w^2: 5.7894 Ha bohr^2
sp bottom times w^2, start / end: 2.5230 / 2.1396 Ha bohr^2
d scale times w^2, start / end: 0.1963 / 0.1634 Ha bohr^2
Model path; energies per atom at equal N_d relative to dhcp in mHa:
  r_c=1.9000 bohr, w=3.900 bohr, r_c/w=0.4872, N_d=1.9831
    hcp +0.7200, Sm-type +0.0188, fcc +0.9481; lowest dhcp
  r_c=1.8375 bohr, w=3.825 bohr, r_c/w=0.4804, N_d=1.8938
    hcp +0.3784, Sm-type -0.2062, fcc +1.0573; lowest Sm-type
  r_c=1.7750 bohr, w=3.750 bohr, r_c/w=0.4733, N_d=1.7991
    hcp -0.0000, Sm-type -0.4267, fcc +1.1568; lowest Sm-type
  r_c=1.7125 bohr, w=3.675 bohr, r_c/w=0.4660, N_d=1.6987
    hcp -0.3782, Sm-type -0.5781, fcc +1.2563; lowest Sm-type
  r_c=1.6500 bohr, w=3.600 bohr, r_c/w=0.4583, N_d=1.5926
    hcp -0.7193, Sm-type -0.6270, fcc +1.3621; lowest hcp
Final N_d if only sp bottom changes: 1.7592
Final N_d if only d width changes: 1.8403
Compressed end point, w=3.40 bohr: N_d=1.9585
Start-point hcp minus dhcp: +19.592 meV per atom
ALL CHECKS PASSED
```
